# Why heavily doped trigate corners turn on well before the foot of the sidewall, and lightly doped ones almost together with it: a program that tests the result

```python
# Result under test: in a fully depleted trigate fin the corner leads the
# sidewall foot by  lead = (q N / eps_si) * (w_foot - w_corner),
# where w (nm^2) depends on geometry only: Laplacian(w) = -1 in silicon,
# w + lam * dw/dn = 0 on the gates, zero normal slope at the fin bottom.
# N: acceptor density; lam = eps_si * t_ox / eps_ox; d = w / lam is the depth
# of body charge imaged on unit gate area. x: from fin centre, z: from top gate.
# psi: potential from the intrinsic level; V: gate voltage on the same scale.
# Lengths are in nm, potentials in V, densities inside the code in nm^-3.
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags, identity, kron
from scipy.sparse.linalg import spsolve, eigsh

EPS_SI, EPS_OX = 11.7, 3.9
T_OX, HALF, HEIGHT = 2.0, 10.0, 30.0
TEMP = 300.0
VT = const.k * TEMP / const.e
Q_EPS0 = const.e / const.epsilon_0 * 1e9       # V nm
CM3 = 1e-21                                    # cm^-3 to nm^-3
NI, HEAVY, LIGHT, N_ON = 1e10 * CM3, 5e18 * CM3, 1e15 * CM3, 1e17 * CM3
LAM = EPS_SI * T_OX / EPS_OX


def depth_function(x, z, lam=LAM, a=HALF, height=HEIGHT, modes=60):
    """Series solution for w at broadcastable positions x, z."""
    x, z = np.broadcast_arrays(np.asarray(x, float), np.asarray(z, float))
    w = (a * a - x * x) / 2 + a * lam
    for m in range(modes):
        beta = brentq(lambda b: b * np.sin(b) - a / lam * np.cos(b),
                      m * np.pi, (m + 0.5) * np.pi, xtol=1e-13)
        k = beta / a
        coeff = 2 * np.sin(beta) / (beta + np.sin(beta) * np.cos(beta)) / k**2
        top = np.exp(-k * z) + np.exp(-k * (2 * height - z))
        bottom = 1 + lam * k + (1 - lam * k) * np.exp(-2 * k * height)
        w = w - coeff * np.cos(k * x) * top / bottom
    return w


def solve_poisson(doping, gate, step=0.25, a=HALF, height=HEIGHT,
                  resolved_oxide=False, top_gate=True):
    """Nonlinear 2D Poisson with electrons and holes; psi on silicon nodes."""
    pad = T_OX if resolved_oxide else 0.0
    nx, nz = round((a + pad) / step), round((height + pad) / step)
    xc = (np.arange(nx) + 0.5) * step
    zc = (np.arange(nz) + 0.5) * step - pad
    silicon = (xc[:, None] < a) & (zc[None, :] > 0)
    eps = np.where(silicon, EPS_SI, EPS_OX)
    area = np.zeros((nx + 1, nz + 1))
    for i in (0, 1):
        for j in (0, 1):
            area[i:i + nx, j:j + nz] += silicon * step**2 / 4
    index = np.arange((nx + 1) * (nz + 1)).reshape(nx + 1, nz + 1)
    pz = np.pad(eps, ((0, 0), (1, 1)))
    px = np.pad(eps, ((1, 1), (0, 0)))
    link = np.concatenate([((pz[:, :-1] + pz[:, 1:]) / 2).ravel(),
                           ((px[:-1, :] + px[1:, :]) / 2).ravel()])
    left = np.concatenate([index[:-1, :].ravel(), index[:, :-1].ravel()])
    right = np.concatenate([index[1:, :].ravel(), index[:, 1:].ravel()])
    contact = np.zeros((nx + 1, nz + 1))
    if resolved_oxide:
        contact[-1, :] = 1e8
        contact[:, 0] = 1e8
    else:
        side = np.full(nz + 1, step)
        side[[0, -1]] /= 2
        contact[-1, :] += EPS_OX / T_OX * side
        if top_gate:
            top = np.full(nx + 1, step)
            top[[0, -1]] /= 2
            contact[:, 0] += EPS_OX / T_OX * top
    contact, area = contact.ravel(), area.ravel()
    size = index.size
    matrix = coo_matrix(
        (np.concatenate([link, link, -link, -link]),
         (np.concatenate([left, right, left, right]),
          np.concatenate([left, right, right, left]))),
        shape=(size, size)).tocsc() + diags(contact, format="csc")
    source = Q_EPS0 * area

    def residual(p):
        charge = doping + NI * np.exp(p / VT) - NI * np.exp(-p / VT)
        return matrix @ p - contact * gate + source * charge

    psi = spsolve(matrix, contact * gate - source * doping)
    psi = np.clip(psi, -VT * np.log(doping / NI), 0.6)
    for _ in range(200):
        slope = source * NI * (np.exp(psi / VT) + np.exp(-psi / VT)) / VT
        force = residual(psi)
        change = spsolve((matrix + diags(slope)).tocsc(), -force)
        if np.max(np.abs(change)) < 1e-9:
            psi = psi + change
            break
        start, scale = abs(force @ change), 1.0
        while scale > 1e-6 and residual(psi + scale * change) @ change > 0.1 * start:
            scale /= 2
        psi = psi + scale * change
    else:
        raise RuntimeError("Poisson iteration did not converge")
    return psi.reshape(nx + 1, nz + 1)[:round(a / step) + 1, round(pad / step):]


def lead_of(psi):
    return psi[-1, 0] - psi[-1, -1]


def turn_on(doping, node, low, high, **geometry):
    """Gate voltage at which the chosen sidewall node reaches density N_ON."""
    target = VT * np.log(N_ON / NI)
    return brentq(lambda v: solve_poisson(doping, v, step=0.5, **geometry)[-1, node]
                  - target, low, high, xtol=1e-6)


# Geometry function and charge partition
w_corner = float(depth_function(HALF, 0))
w_foot = float(depth_function(HALF, HEIGHT))
w_top = float(depth_function(0, 0))
xs, zs = np.linspace(0, HALF, 2001), np.linspace(0, HEIGHT, 4001)
top_area = 2 * simpson(depth_function(xs, 0) / LAM, x=xs)
side_area = 2 * simpson(depth_function(HALF, zs) / LAM, x=zs)
assert abs(top_area + side_area - 2 * HALF * HEIGHT) < 0.02
crossover = EPS_SI * VT / (Q_EPS0 * (w_foot - w_corner))
lead_heavy = Q_EPS0 * HEAVY / EPS_SI * (w_foot - w_corner)
lead_light = Q_EPS0 * LIGHT / EPS_SI * (w_foot - w_corner)

# Subthreshold potentials against the nonlinear solver
V_HEAVY, V_LIGHT = 0.50, 0.20
psi_heavy = solve_poisson(HEAVY, V_HEAVY)
gx = np.linspace(0, HALF, psi_heavy.shape[0])[:, None]
gz = np.linspace(0, HEIGHT, psi_heavy.shape[1])[None, :]
series_psi = V_HEAVY - Q_EPS0 * HEAVY / EPS_SI * depth_function(gx, gz)
map_error = np.max(np.abs(psi_heavy - series_psi))
assert map_error < 2e-3
assert abs(lead_of(psi_heavy) - lead_heavy) < 1e-3
assert np.argmax(psi_heavy) == np.ravel_multi_index(
    (psi_heavy.shape[0] - 1, 0), psi_heavy.shape)
psi_light = solve_poisson(LIGHT, V_LIGHT)
assert abs(lead_of(psi_light) / lead_light - 1) < 0.05
psi_next = solve_poisson(HEAVY, V_HEAVY + 0.05)
slope_corner = (psi_next[-1, 0] - psi_heavy[-1, 0]) / 0.05
slope_foot = (psi_next[-1, -1] - psi_heavy[-1, -1]) / 0.05
assert abs(slope_corner - 1) < 0.01 and abs(slope_foot - 1) < 0.01

# Causal control: same doping, top gate removed
lead_no_top = lead_of(solve_poisson(HEAVY, V_HEAVY, top_gate=False))
assert abs(lead_no_top) < 1e-6

# Mobile electrons as shared charge in the light fin
V_WEAK, V_STRONG = 0.34, 0.80
psi_weak = solve_poisson(LIGHT, V_WEAK)
mean_n = np.mean(NI * np.exp(psi_weak / VT))
log_weak = lead_of(psi_weak) / VT
log_weak_formula = (LIGHT + mean_n) / crossover
assert abs(log_weak / log_weak_formula - 1) < 0.05
ratio_strong = np.exp(lead_of(solve_poisson(LIGHT, V_STRONG)) / VT)
assert ratio_strong > 1.5

# Gate voltages for equal local density, mobile charge included
on_hc, on_hf = turn_on(HEAVY, 0, 0.3, 1.2), turn_on(HEAVY, -1, 0.3, 1.2)
on_lc, on_lf = turn_on(LIGHT, 0, 0.2, 0.7), turn_on(LIGHT, -1, 0.2, 0.7)
psi_on = VT * np.log(N_ON / NI)
on_hc_formula = psi_on + Q_EPS0 * HEAVY / EPS_SI * w_corner
on_hf_formula = psi_on + Q_EPS0 * HEAVY / EPS_SI * w_foot
assert abs(on_hc - on_hc_formula) < 0.005
# corner electrons, absent from the formula, slightly delay the foot
assert abs(on_hf - on_hf_formula) < 0.02
assert 0 < on_lf - on_lc < 0.5 * VT

# Oxide corner resolved in two dimensions
lead_oxide_heavy = lead_of(solve_poisson(HEAVY, V_HEAVY, resolved_oxide=True))
lead_oxide_light = lead_of(solve_poisson(LIGHT, V_LIGHT, resolved_oxide=True))
assert abs(lead_oxide_heavy / lead_heavy - 1) < 0.3
assert abs(lead_oxide_light) < 0.01 * VT

# Wide fin with a neutral core; the depletion formula describes a flat wall,
# so it is tested without a top gate and at a foot far below the top gate
WIDE_HALF, TALL, SHORT = 25.0, 55.0, 35.0
bend = psi_on + VT * np.log(HEAVY / NI) - VT
x_dep = np.sqrt(2 * EPS_SI * bend / (Q_EPS0 * HEAVY))
on_flat_formula = psi_on + Q_EPS0 * HEAVY * x_dep * LAM / EPS_SI
on_flat = turn_on(HEAVY, -1, 0.4, 1.25, a=WIDE_HALF, height=5.0, top_gate=False)
assert abs(on_flat - on_flat_formula) < 0.005
on_wc = turn_on(HEAVY, 0, 0.4, 1.25, a=WIDE_HALF, height=TALL)
on_wf = turn_on(HEAVY, -1, 0.4, 1.25, a=WIDE_HALF, height=TALL)
on_short = turn_on(HEAVY, -1, 0.4, 1.25, a=WIDE_HALF, height=SHORT)
assert abs(on_wf - on_flat_formula) < 0.01
assert on_short < on_wf
assert on_wf - on_wc > 0.2

# Oxide thickness dependence
leads_tox = []
for t in (1.0, 2.0, 4.0):
    lam_t = EPS_SI * t / EPS_OX
    dw = depth_function(HALF, HEIGHT, lam_t) - depth_function(HALF, 0, lam_t)
    leads_tox.append(float(Q_EPS0 * HEAVY / EPS_SI * dw))
assert leads_tox[0] < leads_tox[1] < leads_tox[2]

# Electron share of a 5 nm corner square, classical and quantum
h = 0.25
xm, zm = np.arange(h / 2, HALF, h), np.arange(h / 2, HEIGHT, h)
w_cells = depth_function(xm[:, None], zm[None, :])
square = (xm[:, None] > HALF - 5) & (zm[None, :] < 5)


def classical_share(doping):
    weight = np.exp(-Q_EPS0 * doping / EPS_SI * (w_cells - w_corner) / VT)
    return weight[square].sum() / weight.sum()


share_heavy, share_light = classical_share(HEAVY), classical_share(LIGHT)
assert share_heavy > 0.9 and abs(share_light - square.mean()) < 0.01
MASS = 0.3
kin = const.hbar**2 / (2 * MASS * const.m_e * const.e) * 1e18 / h**2   # eV


def kinetic(count, wall_first):
    main = np.full(count, 2.0)
    main[0], main[-1] = (3.0, 1.0) if wall_first else (1.0, 3.0)
    off = -np.ones(count - 1)
    return kin * diags([off, main, off], [-1, 0, 1])


tx, tz = kinetic(xm.size, False), kinetic(zm.size, True)
t2d = kron(tx, identity(zm.size)) + kron(identity(xm.size), tz)


def ground_state(doping):
    well = diags(Q_EPS0 * doping / EPS_SI * w_cells.ravel())
    energy, state = eigsh((t2d + well).tocsc(), k=1, sigma=0.0)
    prob = state[:, 0].reshape(w_cells.shape)**2
    return energy[0], prob[square].sum() / prob.sum()


e_trigate, q_share_heavy = ground_state(HEAVY)
_, q_share_light = ground_state(LIGHT)
foot_well = Q_EPS0 * HEAVY / EPS_SI * depth_function(xm, HEIGHT)
e_foot = np.linalg.eigvalsh(tx.toarray() + np.diag(foot_well))[0]
quantum_lead = e_foot - e_trigate
assert quantum_lead > 0.1 and q_share_heavy > q_share_light

print(f"Fin width, height, oxide thickness: {2*HALF:.0f}, {HEIGHT:.0f}, {T_OX:.0f} nm")
print(f"Relative permittivity silicon, oxide: {EPS_SI}, {EPS_OX}")
print(f"Temperature: {TEMP:.0f} K; thermal voltage: {VT*1e3:.3f} mV")
print(f"Intrinsic density: {NI/CM3:.1e} cm^-3")
print(f"Heavy, light doping: {HEAVY/CM3:.1e}, {LIGHT/CM3:.1e} cm^-3")
print(f"Oxide length lambda: {LAM:.3f} nm")
print(f"w at corner, foot, top middle: {w_corner:.2f}, {w_foot:.2f}, {w_top:.2f} nm^2")
print(f"Imaged depth corner, foot, top middle: {w_corner/LAM:.3f}, "
      f"{w_foot/LAM:.3f}, {w_top/LAM:.3f} nm")
print(f"Body area imaged on top, both sides: {top_area:.2f}, {side_area:.2f} nm^2")
print(f"Crossover density N*: {crossover/CM3:.3e} cm^-3")
print(f"Heavy: q N / eps_si: {Q_EPS0*HEAVY/EPS_SI*1e3:.4f} mV/nm^2")
print(f"Heavy lead, formula: {lead_heavy*1e3:.2f} mV = {lead_heavy/VT:.3f} VT")
print(f"Heavy lead, solver at V={V_HEAVY:.2f} V: {lead_of(psi_heavy)*1e3:.2f} mV")
print(f"Heavy largest potential error of series: {map_error*1e3:.3f} mV")
print(f"Heavy density ratio corner/foot, formula: {np.exp(lead_heavy/VT):.3e}")
print(f"Heavy dpsi/dV corner, foot: {slope_corner:.4f}, {slope_foot:.4f}")
print(f"Light lead, formula: {lead_light*1e3:.5f} mV")
print(f"Light lead, solver at V={V_LIGHT:.2f} V: {lead_of(psi_light)*1e3:.5f} mV")
print(f"Light density ratio corner/foot, formula: {np.exp(lead_light/VT):.5f}")
print(f"Heavy lead without top gate: {abs(lead_no_top)*1e3:.5f} mV")
print(f"Light at V={V_WEAK:.2f} V: mean electron density {mean_n/CM3:.3e} cm^-3")
print(f"  log density ratio solver, formula: {log_weak:.5f}, {log_weak_formula:.5f}")
print(f"Light at V={V_STRONG:.2f} V: density ratio corner/foot {ratio_strong:.3f}")
print(f"Turn-on density criterion: {N_ON/CM3:.1e} cm^-3; psi there: {psi_on:.4f} V")
print(f"Heavy turn-on corner, foot, solver: {on_hc:.4f}, {on_hf:.4f} V")
print(f"Heavy turn-on corner, foot, formula: {on_hc_formula:.4f}, {on_hf_formula:.4f} V")
print(f"Heavy turn-on lead, solver: {(on_hf-on_hc)*1e3:.2f} mV")
print(f"Light turn-on corner, foot, solver: {on_lc:.4f}, {on_lf:.4f} V")
print(f"Light turn-on lead, solver: {(on_lf-on_lc)*1e3:.2f} mV")
print(f"Resolved oxide, heavy lead: {lead_oxide_heavy*1e3:.2f} mV")
print(f"Resolved oxide, light lead: {lead_oxide_light*1e3:.5f} mV")
print(f"Wide fin width, height: {2*WIDE_HALF:.0f}, {TALL:.0f} nm")
print(f"Wide fin flat depletion depth: {x_dep:.3f} nm")
print(f"Flat wall turn-on formula, solver: {on_flat_formula:.4f}, {on_flat:.4f} V")
print(f"Wide turn-on corner, foot, solver: {on_wc:.4f}, {on_wf:.4f} V")
print(f"Wide turn-on foot at height {SHORT:.0f} nm: {on_short:.4f} V")
print(f"Wide turn-on lead, solver: {(on_wf-on_wc)*1e3:.2f} mV")
print("Heavy lead for oxide 1, 2, 4 nm: "
      + ", ".join(f"{v*1e3:.2f}" for v in leads_tox) + " mV")
print(f"Area share of one 5 nm corner square in half fin: {square.mean():.4f}")
print(f"Classical electron share heavy, light: {share_heavy:.4f}, {share_light:.4f}")
print(f"Model effective mass: {MASS} electron masses")
print(f"Quantum ground level trigate, foot slice: {e_trigate:.4f}, {e_foot:.4f} eV")
print(f"Quantum level lead, heavy: {quantum_lead*1e3:.2f} meV")
print(f"Quantum ground-state share heavy, light: {q_share_heavy:.4f}, {q_share_light:.4f}")
print("PASS")
```

It prints:

```
Fin width, height, oxide thickness: 20, 30, 2 nm
Relative permittivity silicon, oxide: 11.7, 3.9
Temperature: 300 K; thermal voltage: 25.852 mV
Intrinsic density: 1.0e+10 cm^-3
Heavy, light doping: 5.0e+18, 1.0e+15 cm^-3
Oxide length lambda: 6.000 nm
w at corner, foot, top middle: 23.29, 56.63, 41.23 nm^2
Imaged depth corner, foot, top middle: 3.882, 9.438, 6.872 nm
Body area imaged on top, both sides: 118.08, 481.92 nm^2
Crossover density N*: 5.014e+17 cm^-3
Heavy: q N / eps_si: 7.7330 mV/nm^2
Heavy lead, formula: 257.77 mV = 9.971 VT
Heavy lead, solver at V=0.50 V: 257.74 mV
Heavy largest potential error of series: 0.036 mV
Heavy density ratio corner/foot, formula: 2.140e+04
Heavy dpsi/dV corner, foot: 0.9998, 0.9998
Light lead, formula: 0.05155 mV
Light lead, solver at V=0.20 V: 0.05272 mV
Light density ratio corner/foot, formula: 1.00200
Heavy lead without top gate: 0.00000 mV
Light at V=0.34 V: mean electron density 5.014e+15 cm^-3
  log density ratio solver, formula: 0.01191, 0.01199
Light at V=0.80 V: density ratio corner/foot 3.573
Turn-on density criterion: 1.0e+17 cm^-3; psi there: 0.4167 V
Heavy turn-on corner, foot, solver: 0.5970, 0.8591 V
Heavy turn-on corner, foot, formula: 0.5968, 0.8546 V
Heavy turn-on lead, solver: 262.09 mV
Light turn-on corner, foot, solver: 0.4197, 0.4244 V
Light turn-on lead, solver: 4.66 mV
Resolved oxide, heavy lead: 284.41 mV
Resolved oxide, light lead: 0.05818 mV
Wide fin width, height: 50, 55 nm
Wide fin flat depletion depth: 15.330 nm
Flat wall turn-on formula, solver: 1.1280, 1.1283 V
Wide turn-on corner, foot, solver: 0.6427, 1.1276 V
Wide turn-on foot at height 35 nm: 1.1144 V
Wide turn-on lead, solver: 484.91 mV
Heavy lead for oxide 1, 2, 4 nm: 157.33, 257.77, 389.10 mV
Area share of one 5 nm corner square in half fin: 0.0833
Classical electron share heavy, light: 0.9617, 0.0835
Model effective mass: 0.3 electron masses
Quantum ground level trigate, foot slice: 0.4035, 0.6257 eV
Quantum level lead, heavy: 222.14 meV
Quantum ground-state share heavy, light: 0.9228, 0.0014
PASS
```
